# The factor of four at a sixth-order Landau first-order transition

## Definitions and conventions

Let $P$ be the polarization of a single-domain ferroelectric along one fixed axis. In mean-field theory, with the free-energy density truncated at sixth order,

$$F(P)=\frac a2P^2+\frac b4P^4+\frac c6P^6,\qquad a=a_0(T-T_0), \tag{1}$$

with $a_0>0$, $b<0$ and $c>0$. The positive $c$ bounds $F$ from below, and the negative $b$ makes the transition first order. The energy of the state $P=0$ is the zero of $F$. SI units are used: $P$ in C m$^{-2}$, the field $E$ in V m$^{-1}$, and $a$ in J m C$^{-2}$.

In a field, the equilibrium state minimizes $F(P)-EP$. The condition for a stationary point is

$$E=F'(P)=aP+bP^3+cP^5. \tag{2}$$

Differentiating with respect to $E$ at fixed temperature gives $1=F''(P)\,dP/dE$. The static, isothermal, longitudinal susceptibility $\chi=dP/dE$, taken at $E=0$, therefore obeys

$$\frac1\chi=F''(P)=a+3bP^2+5cP^4, \tag{3}$$

where $P$ is the zero-field polarization of the phase considered. A phase is locally stable when this quantity is positive. In the paraelectric phase $P=0$, so $1/\chi_{\rm para}=a$.

The transition temperature $T_c$ is the temperature at which the two phases have equal free energy. The claim is that

$$\boxed{\;\frac{1/\chi_{\rm polar}}{1/\chi_{\rm para}}=4\quad\text{at }T=T_c\;} \tag{4}$$

for every choice of $a_0>0$, $b<0$ and $c>0$. Both susceptibilities belong to the same temperature $T_c$.

## Locating the transition

Write $s=P_s^2$ for a positive number still to be chosen, and expand a squared form:

$$\frac c6P^2(P^2-s)^2=\frac c6P^6-\frac{cs}{3}P^4+\frac{cs^2}{6}P^2 .$$

The sixth-order term already agrees with (1). The fourth-order terms agree if $-cs/3=b/4$, hence

$$s=P_s^2=-\frac{3b}{4c}, \tag{5}$$

which is positive because $b<0$. The quadratic term of the squared form is then $a_cP^2/2$, with

$$a_c=\frac{cs^2}{3}=\frac c3\,\frac{9b^2}{16c^2}=\frac{3b^2}{16c}. \tag{6}$$

The quadratic term in (1) is $aP^2/2$, so the remainder is $(a-a_c)P^2/2$. For every $a$,

$$F(P)=\frac{a-a_c}{2}P^2+\frac c6P^2(P^2-P_s^2)^2. \tag{7}$$

This identity settles which phase is stable:

- If $a>a_c$, the first term is positive for $P\ne0$ and the second is not negative. The paraelectric state is the global minimum.
- If $a<a_c$, then $F(P_s)=(a-a_c)P_s^2/2<0$. A polar state has lower energy than $P=0$.
- If $a=a_c$, then $F\ge0$, and $F=0$ at $P=0$ and $P=\pm P_s$ alone. These three states coexist.

The transition therefore lies at

$$T_c=T_0+\frac{a_c}{a_0}=T_0+\frac{3b^2}{16\,a_0c}, \tag{8}$$

and the polarization jumps there between $0$ and $\pm P_s$. The derivation compares global minima. It does not assume that a stationary polar state with zero energy is the relevant one.

## Proof of the ratio

At $a=a_c$ the first term of (7) vanishes, leaving

$$F(P)=\frac c6P^2(P^2-s)^2. \tag{9}$$

Near $P=0$ the factor $(P^2-s)^2$ is $s^2$ to leading order, so $F=(cs^2/6)P^2+O(P^4)$. The second derivative is twice the coefficient of $P^2$:

$$\frac1{\chi_{\rm para}}=\frac{cs^2}{3}. \tag{10}$$

Near the polar minimum set $P=P_s+p$. Then

$$P^2-s=2P_sp+p^2,\qquad (P^2-s)^2=4s\,p^2+O(p^3).$$

The prefactor $P^2$ can be replaced by $s$, because its correction is of order $p$ and contributes to $F$ at order $p^3$. Thus $F=(2cs^2/3)p^2+O(p^3)$ and

$$\frac1{\chi_{\rm polar}}=\frac{4cs^2}{3}. \tag{11}$$

Dividing (11) by (10) proves (4). The state $-P_s$ gives the same value because $F$ is even.

Direct substitution into (3) confirms the signs. Equations (5) and (6) give $b=-4cs/3$ and $a_c=cs^2/3$, so

$$a_c+3bs+5cs^2=cs^2\left(\frac13-4+5\right)=\frac{4cs^2}{3}.$$

In terms of the original coefficients, the two inverse susceptibilities are

$$\frac1{\chi_{\rm para}}=\frac{3b^2}{16c},\qquad \frac1{\chi_{\rm polar}}=\frac{3b^2}{4c}. \tag{12}$$

The factor comes from the change of variable between $P$ and $P^2$. The energy has a double zero in $P$ at the origin, and a double zero in $P^2$ at $s$. Converting the latter to a displacement in $P$ brings in $(2P_s)^2=4s$. Multiplied by the prefactor $P^2=s$, this gives $4s^2$ at the polar minimum, against $(P^2-s)^2=s^2$ at the origin.

The proof uses the coefficients at $T_c$ alone. If $b$ and $c$ vary with temperature but keep their signs, the ratio at coexistence is still four, with $T_c$ now fixed by $a(T)=3b(T)^2/[16c(T)]$.

## The ratio away from the transition

At zero field and $P\ne0$, equation (2) divided by $P$ gives, with $x=P^2$,

$$a+bx+cx^2=0,\qquad x=\frac{-b\pm\sqrt{b^2-4ac}}{2c}. \tag{13}$$

Eliminating $a=-bx-cx^2$ from (3) gives

$$F''=2bx+4cx^2=2x(b+2cx)=\pm2x\sqrt{b^2-4ac}.$$

The upper sign is the stable polar branch. The lower sign, where it gives $x>0$, is the energy maximum between the phases. The polar branch ends when the square root vanishes, at

$$a_+=\frac{b^2}{4c}=\frac43a_c. \tag{14}$$

This is the limit of superheating. The limit of supercooling of the paraelectric phase is $a=0$, that is, $T=T_0$. Both phases are locally stable for $0<a<a_+$. In this interval define

$$q=\sqrt{1-\frac{a}{a_+}},\qquad 0<q<1.$$

Then $\sqrt{b^2-4ac}=|b|q$ and $x=|b|(1+q)/(2c)$, so that

$$\frac1{\chi_{\rm polar}}=\frac{b^2}{c}\,q(1+q),\qquad \frac1{\chi_{\rm para}}=a=\frac{b^2}{4c}(1-q^2).$$

Since $1-q^2=(1-q)(1+q)$, the ratio at a common temperature is

$$R=\frac{1/\chi_{\rm polar}}{1/\chi_{\rm para}}=\frac{4q}{1-q}. \tag{15}$$

At the transition $a/a_+=3/4$, hence $q=1/2$ and $R=4$. As $R$ increases steadily with $q$, no other temperature in the coexistence interval gives four. It grows without bound as $T\to T_0$ from above, where the paraelectric curvature vanishes. It tends to zero at the superheating limit, where the polar curvature vanishes.

This matters for hysteresis. If a sample transforms on heating or cooling at a temperature other than $T_c$, the susceptibilities on the two sides of the jump have the ratio $R$ at that temperature, not four.

The sensitivity near $T_c$ follows from

$$\frac{d(1/\chi_{\rm polar})}{dq}=\frac{b^2}{c}(1+2q),\qquad \frac{da}{dq}=-\frac{b^2}{2c}q,$$

whose quotient is

$$\frac{d(1/\chi_{\rm polar})}{da}=-\frac{2(1+2q)}{q}=-8\quad\text{at }q=\tfrac12. \tag{16}$$

The paraelectric slope is $+1$. For constant $b$ and $c$, the logarithmic derivative of the ratio at $T_c$ is therefore

$$\frac{d\ln R}{dT}=a_0\left(\frac{-8}{4a_c}-\frac1{a_c}\right)=-\frac{3}{T_c-T_0}. \tag{17}$$

The smaller the separation $T_c-T_0$, the more precisely $T_c$ must be known for a comparison with four.

## An eighth-order term

Add $dP^8/8$ with $d>0$ to (1), and again let $s$ be the squared polarization jump. The energy at coexistence must have a double zero at $P^2=s$, since it touches zero there without changing sign. With $u=P^2$ it has the form

$$F=u(u-s)^2(g_0+g_1u). \tag{18}$$

Expanding,

$$F=g_1u^4+(g_0-2sg_1)u^3+(s^2g_1-2sg_0)u^2+s^2g_0u.$$

The coefficients of $u^4$ and $u^3$ must be $d/8$ and $c/6$. Hence

$$g_1=\frac d8,\qquad g_0=\frac c6+\frac{ds}{4}.$$

The coefficient of $u^2$ must be $b/4$, which gives $b=-4cs/3-3ds^2/2$, or $9ds^2+8cs+6b=0$. The positive root is

$$s=\frac{-4c+\sqrt{16c^2-54bd}}{9d}. \tag{19}$$

The coefficient of $u$ must be $a_c/2$, so $a_c=2s^2g_0$. Both $g_0$ and $g_1$ are positive, so (18) is never negative, and the argument below (7) again identifies the transition.

The curvature at the origin is $2s^2g_0$. At the polar minimum, $(u-s)^2\simeq4sp^2$ gives the curvature $8s^2(g_0+g_1s)$. Therefore

$$R_c=4\left(1+\frac{g_1s}{g_0}\right)=4\left(1+\frac{3ds}{4c+6ds}\right). \tag{20}$$

For $c>0$ and $d>0$ the fraction lies between $0$ and $1/2$, so $4<R_c<6$. The value four is recovered when $ds\ll c$. It is a property of the sixth-order truncation, not of first-order transitions in general. Within this extended model, a ratio above four at the true $T_c$ can signal a higher-order term. It does not prove one, because mechanical clamping and adiabatic conditions, treated below, also raise the measured ratio.

## Tricritical and continuous transitions

As $b\to0^-$, equation (12) shows that both inverse susceptibilities at the transition vanish as $b^2$, while their ratio stays at four. At the tricritical point itself, $b=0$, both are zero at $T_c=T_0$ and the ratio there is undefined.

A different comparison remains possible, at equal distances below and above $T_0$. For $b=0$ and $a<0$, equation (13) gives $cx^2=-a$, and (3) gives

$$\frac1{\chi_{\rm polar}}=a+5cx^2=-4a=4|a|.$$

At the opposite value $+|a|$ the paraelectric phase has $1/\chi=|a|$. The ratio is again four, but it now compares two temperatures and is a ratio of slopes.

For a continuous transition with $b>0$ and $c=0$, the polar state has $x=-a/b$, so

$$\frac1{\chi_{\rm polar}}=a+3bx=-2a=2|a|,$$

and the corresponding ratio is two. A measured slope ratio of four indicates the tricritical case only if it persists as $T\to T_0$ from below. For constant $b$ and $c>0$, the slope on the polar branch is $d(1/\chi_{\rm polar})/da=-4+2b/\sqrt{b^2-4ac}$, which approaches $-4$ far below $T_0$ for either sign of $b$. The approach is slow, as $|a|^{-1/2}$: with the coefficients of the worked example below, the slope is $-4.9$ at 300 K and still $-4.5$ at 0 K. At the first-order transition of the sixth-order model (1) with constant $b$ and $c$, the local slopes are $-8$ and $+1$ by (16).

## Which measured response obeys the result

**Permittivity.** If $P$ is the whole polarization, then $D=\varepsilon_0E+P$ and $\varepsilon_r=1+\chi/\varepsilon_0$. With $y=\chi_{\rm polar}/\varepsilon_0$ and $\chi_{\rm para}=4\chi_{\rm polar}$ at $T_c$,

$$\frac{\varepsilon_{r,\rm para}}{\varepsilon_{r,\rm polar}}=\frac{1+4y}{1+y}=4-\frac{3}{1+y}. \tag{21}$$

The permittivity ratio is below four, by little when $y\gg1$. If $P$ is only the ferroelectric part and a constant background $\varepsilon_b$ accounts for the rest, the ones in the middle expression are replaced by $\varepsilon_b$.

**Mechanical condition.** The coefficients must describe the same mechanical condition for the transition and for the measurement. Suppose that the sample transforms at zero stress, and that a strain $\eta$ enters the energy as $-\lambda\eta P^2+K\eta^2/2$, with $K>0$. At zero stress $\eta=\lambda P^2/K$, and elimination of $\eta$ adds $-\lambda^2P^4/(2K)$ to $F$. Its contribution to $F''$ is $-6\lambda^2P^2/K$. If the strain is instead held at its equilibrium value during the measurement, the contribution is $-2\lambda\eta=-2\lambda^2P^2/K$. The clamped inverse susceptibility of the polar phase is thus larger by $4\lambda^2P_s^2/K$, while that of the paraelectric phase is unchanged. The clamped ratio at the stress-free $T_c$ exceeds four.

**Thermal condition.** Equation (3) is isothermal. A measurement faster than the thermal relaxation of the sample is adiabatic. For constant $b$ and $c$ the entropy density is $S=S_0(T)-a_0P^2/2$, and the heat capacity per volume at fixed $P$ is $C_P=T\,dS_0/dT$. Fixed $S$ requires $dT=Ta_0P\,dP/C_P$, and (2) gives $dE=F''\,dP+a_0P\,dT$. The adiabatic inverse susceptibility is therefore $F''+Ta_0^2P^2/C_P$. The paraelectric value is unchanged and the polar value is larger. With the coefficients of the worked example below and an assumed $C_P=3.2\times10^6$ J m$^{-3}$ K$^{-1}$, the added term at $T_c$ is $1.31\times10^7$ J m C$^{-2}$ and the ratio becomes 4.66.

**Domains and direction.** Moving domain walls add a response that (3) does not contain. The response transverse to $P_s$ depends on coefficients absent from (1). Neither is covered by the result.

## Worked example

The round model parameters are $a_0=10^6$ J m C$^{-2}$ K$^{-1}$, $T_0=400$ K, $b=-8\times10^8$ J m$^5$ C$^{-4}$ and $c=6\times10^9$ J m$^9$ C$^{-6}$. Equations (5) and (6) give

$$P_s^2=\frac{3(8\times10^8)}{4(6\times10^9)}=0.100\ \text{C}^2\,\text{m}^{-4},\qquad P_s=0.316\ \text{C m}^{-2},$$

$$a_c=\frac{3(8\times10^8)^2}{16(6\times10^9)}=2.00\times10^7\ \text{J m C}^{-2}.$$

The transition lies $a_c/a_0=20$ K above $T_0$, at 420 K. By (14), the polar phase can persist up to $400+\frac43(20)=426.7$ K.

At 420 K the inverse susceptibilities are $2.00\times10^7$ and $8.00\times10^7$ J m C$^{-2}$. The corresponding values of $\chi/\varepsilon_0$ are 5647 and 1412. The relative permittivities are larger by one, and their ratio is 3.998, in agreement with (21).

Equation (15) gives the ratio at two neighbouring temperatures:

- At 415 K, $a/a_+=0.5625$ and $q=0.661$, so $R=7.8$.
- At 425 K, $a/a_+=0.9375$ and $q=0.25$, so $R=1.33$.

A shift of 5 K thus changes the ratio by a factor of two or three. At $T_c$, (17) gives a relative change of $-3/20=-0.15$ per kelvin.

With $d=3\times10^{10}$ J m$^{13}$ C$^{-8}$ added and the other coefficients unchanged, the transition moves to 415.6 K and the jump falls to 0.267 C m$^{-2}$. Then $ds=2.14\times10^9$ J m$^9$ C$^{-6}$, and (20) gives

$$R_c=4\left(1+\frac{6.42\times10^9}{2.40\times10^{10}+1.28\times10^{10}}\right)=4.70.$$

## Numerical evaluation

The transition can be found without the closed forms. Since $F\ge0$ for all $P$ is equivalent to $F/P^2\ge0$ for all $P\ne0$,

$$a_c=-2\min_P\left(\frac b4P^2+\frac c6P^4+\frac d8P^6\right), \tag{22}$$

and the minimizing $P>0$ is the jump $P_s$.

The susceptibility follows from solving (2), with $dP^7$ added if needed, at fields $+E$ and $-E$ on the same branch:

$$\chi\simeq\frac{P(+E)-P(-E)}{2E}.$$

For the polar branch with $P>0$, the root must be sought beyond the outermost inflection point of $F$, where $F''>0$. The difference cancels the part of the response that is even in $E$.

The field must be small. In the paraelectric phase, iteration of (2) gives $P=E/a-bE^3/a^4+\dots$, so the relative error of $\chi$ is $-bE^2/a^3$ to leading order. For the 200 V m$^{-1}$ used here this is about $4\times10^{-9}$ at $T_c$. The ratio found in this way, listed in the numerical output, is 4.00000.

## Calculated quantities

```
input a0 = 1.000e+06 J m C^-2 K^-1
input T0 = 400.0 K
input b = -8.000e+08 J m^5 C^-4
input c = 6.000e+09 J m^9 C^-6
a at the transition = 2.0000e+07 J m C^-2
transition temperature Tc = 420.000 K
polarization jump Ps = 0.3162 C m^-2
Ps squared = 0.1000 C^2 m^-4
a at the end of the polar branch = 2.6667e+07 J m C^-2
superheating limit = 426.667 K
test field for the response = 200 V/m
1/chi paraelectric at Tc = 2.0000e+07 J m C^-2
1/chi polar at Tc = 8.0000e+07 J m C^-2
ratio polar/paraelectric of 1/chi at Tc = 4.00000
chi/epsilon_0 paraelectric at Tc = 5647.0 (dimensionless)
chi/epsilon_0 polar at Tc = 1411.8 (dimensionless)
relative permittivity paraelectric at Tc = 5648.0
relative permittivity polar at Tc = 1412.8
ratio of permittivities para/polar at Tc = 3.9979
1/chi polar at 415 K = 1.1722e+08 J m C^-2
ratio polar/paraelectric of 1/chi at 415 K = 7.815
1/chi polar at 425 K = 3.3333e+07 J m C^-2
ratio polar/paraelectric of 1/chi at 425 K = 1.333
d(1/chi)/da polar at Tc = -8.0000 (dimensionless)
d(1/chi)/da paraelectric at Tc = 1.0000 (dimensionless)
eighth-order case: d = 3.000e+10 J m^13 C^-8
eighth-order case: transition at 415.634 K
eighth-order case: polarization jump = 0.2671 C m^-2
eighth-order case: ratio of 1/chi = 4.6972
tricritical case, T0 -/+ 10 K: ratio of 1/chi = 4.0000
continuous case, T0 -/+ 10 K: ratio of 1/chi = 2.0000
```
